**Numerical test: the slope of an intrinsic-density plot gives the extrapolated gap**

The program tests that, for a gap $E_g(T)=E_0-aT$, the plot of $\ln(n_i/T^{3/2})$ against $1/T$ has slope $-E_0/2k$ and a prefactor enlarged by $e^{a/2k}$. Here $n_i$ is the intrinsic density, $T$ the temperature, $k$ the Boltzmann constant, $E_0$ the intercept of the gap line at $T=0$ and $a$ the rate at which the gap falls. Densities come from numerical integration of the density of states times the Fermi occupation, with the Fermi level found from neutrality. The program asserts that the fit returns $E_0$, that a gap frozen at its 800 K value returns that value, and that a curved gap gives the local tangent intercept $E_g-T\,dE_g/dT$. It also asserts that explicit sums over oscillator levels reproduce the curved gap as a free energy and the slope energy as a mean energy. The output shows a fitted energy of 3.40 eV where the actual gap at 800 K is 3.08 eV, and a prefactor enlarged 10.2 times. With a curved gap of 70 meV phonon energy, the fit gives 3.34 eV, between the true zero-temperature gap of 3.24 eV and $E_0$.

## Numerical verification

```python
"""Why an Arrhenius plot of ni/T^(3/2) gives the extrapolated gap E0.

Result under test: if the gap is Eg(T) = E0 - a*T, the slope of
ln(ni/T^1.5) against 1/T is -E0/(2k), and the prefactor is enlarged by
exp(a/(2k)). For any smooth gap the slope energy is Eg - T*dEg/dT.

Symbols: ni intrinsic density (cm^-3), T temperature (K), k Boltzmann
constant (eV/K), E0 intercept of the gap line (eV), a its fall (eV/K),
n and p electron and hole densities, Nc and Nv effective densities of states.
The parameters are rounded, in the rough regime of 4H silicon carbide.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

k = sc.k / sc.e
E0 = 3.40                # eV
a = 4.0e-4               # eV/K
MASS_E, MASS_H = 0.8, 1.0  # density-of-states masses, free-electron masses
PHONON = 0.070           # eV, typical phonon energy for the curved gap
DONORS = 1.0e16          # cm^-3
PERMITTIVITY = 10.0      # relative
NONPARABOLICITY = 0.3    # 1/eV, both bands
MASS_DRIFT = 1.0e-4      # relative growth of both masses per K
T_MID = 800.0
T_FIT = np.linspace(600.0, 1000.0, 9)


def linear_gap(T):
    return E0 - a * T


def frozen_gap(T):
    return linear_gap(T_MID)


def curved_gap(T):
    """Gap lowered by phonons; its high-temperature asymptote is linear_gap."""
    return E0 - a * PHONON / (2 * k) / np.tanh(PHONON / (2 * k * T))


def screened_gap(T):
    """Linear gap lowered by Debye screening of the majority carriers."""
    eps = PERMITTIVITY * sc.epsilon_0
    debye = np.sqrt(eps * sc.k * T / (sc.e**2 * DONORS * 1e6))
    return linear_gap(T) - sc.e / (4 * np.pi * eps * debye)


def band_density(mass, T, distance, alpha, points):
    """Integrate states times Fermi occupation over one band (cm^-3).

    distance: band edge to Fermi level (eV). Energy = k*T*t^2 removes the
    square-root edge, so the trapezoidal rule converges very fast.
    """
    t = np.linspace(0.0, 8.0, points + 1)
    energy = k * T * t**2
    states = (2 * mass * sc.m_e / sc.hbar**2)**1.5 / (2 * np.pi**2)
    states = states * np.sqrt(energy * sc.e * (1 + alpha * energy))
    states = states * (1 + 2 * alpha * energy)
    occupation = 1.0 / (np.exp((energy + distance) / (k * T)) + 1.0)
    return np.sum(states * occupation * 2 * t * sc.k * T) * t[1] * 1e-6


def densities(T, gap=linear_gap, donors=0.0, alpha=0.0, drift=0.0, points=200):
    """Electron and hole densities at the Fermi level set by neutrality."""
    width = gap(T)
    growth = 1 + drift * (T - T_MID)

    def pair(mu):
        n = band_density(MASS_E * growth, T, width - mu, alpha, points)
        p = band_density(MASS_H * growth, T, mu, alpha, points)
        return n, p

    def imbalance(mu):
        n, p = pair(mu)
        return np.log(n / (p + donors))

    return pair(brentq(imbalance, 0.02 * width, 0.98 * width, xtol=1e-14))


def intrinsic(T, **options):
    n, p = densities(T, **options)
    return np.sqrt(n * p)


def arrhenius_fit(density):
    """Slope energy (eV) and prefactor of density/T^1.5 over the fit range."""
    ordinate = [np.log(density(T) / T**1.5) for T in T_FIT]
    slope, intercept = np.polyfit(1000.0 / T_FIT, ordinate, 1)
    return -2 * k * 1000.0 * slope, np.exp(intercept)


def local_energy(density, T, power=1.5):
    """Slope energy at one temperature by a central difference in 1/T."""
    u, h = 1.0 / T, 1e-3 / T
    up, down = [np.log(density(1 / v) * v**power) for v in (u + h, u - h)]
    return -2 * k * (up - down) / (2 * h)


def effective_states(mass, T):
    """Closed form of the effective density of states (cm^-3)."""
    return 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6


def lattice_pair(T, phonon, modes=10000):
    """Free energy and mean energy of a pair that softens many oscillators.

    Both come from explicit sums over oscillator levels.
    """
    softened = phonon * (1 - a / (k * modes))
    levels = np.arange(3000) + 0.5
    log_z, mean = [], []
    for quantum in (phonon, softened):
        weights = np.exp(-quantum * levels / (k * T))
        log_z.append(np.log(weights.sum()))
        mean.append((quantum * levels * weights).sum() / weights.sum())
    free = E0 - modes * k * T * (log_z[1] - log_z[0])
    return free, E0 + modes * (mean[1] - mean[0])


# Linear gap: the fitted energy is E0, not the gap anywhere in the range.
fit_energy, fit_prefactor = arrhenius_fit(intrinsic)
assert abs(fit_energy - E0) < 1e-6
assert min(abs(fit_energy - linear_gap(T)) for T in T_FIT) > 0.2

# Control: with the gap frozen, the same plot gives the actual gap.
frozen_energy, bare_prefactor = arrhenius_fit(
    lambda T: intrinsic(T, gap=frozen_gap))
assert abs(frozen_energy - linear_gap(T_MID)) < 1e-6
enhancement = fit_prefactor / bare_prefactor
assert abs(enhancement / np.exp(a / (2 * k)) - 1) < 1e-5

# Closed-form density, and the actual gap from a single density.
boltzmann_error = 0.0
for T in T_FIT:
    root_states = np.sqrt(effective_states(MASS_E, T) * effective_states(MASS_H, T))
    closed = root_states * np.exp(-linear_gap(T) / (2 * k * T))
    boltzmann_error = max(boltzmann_error, abs(intrinsic(T) / closed - 1))
assert boltzmann_error < 1e-6
nc_mid = effective_states(MASS_E, T_MID)
nv_mid = effective_states(MASS_H, T_MID)
ni_mid = intrinsic(T_MID)
point_gap = -2 * k * T_MID * np.log(ni_mid / np.sqrt(nc_mid * nv_mid))
assert abs(point_gap - linear_gap(T_MID)) < 1e-6
low_density = np.sqrt(nc_mid * nv_mid) * np.exp(-fit_energy / (2 * k * T_MID))
assert abs(ni_mid / low_density / np.exp(a / (2 * k)) - 1) < 1e-4

# Without division by T^1.5 the slope energy gains 3kT.
undivided = local_energy(intrinsic, T_MID, power=0.0)
assert abs(undivided - E0 - 3 * k * T_MID) < 1e-5

# Curved gap: the slope energy is the intercept of the local tangent.
amplitude = a * PHONON / (2 * k)
true_zero_gap = E0 - amplitude


def tangent_intercept(T):
    x = PHONON / (2 * k * T)
    gap_slope = -amplitude * x / (T * np.sinh(x)**2)
    return curved_gap(T) - T * gap_slope


for T in (300.0, 600.0, 800.0, 1000.0):
    measured = local_energy(lambda s: intrinsic(s, gap=curved_gap), T)
    assert abs(measured - tangent_intercept(T)) < 1e-5
curved_energy, curved_prefactor = arrhenius_fit(
    lambda T: intrinsic(T, gap=curved_gap))
assert true_zero_gap < curved_energy < E0
assert abs(curved_gap(5.0) - true_zero_gap) < 1e-9

# Lattice origin: level sums give the curved gap as a free energy, and the
# Arrhenius slope gives the mean energy. Second order in softening is ~1e-4 eV.
for T in (300.0, 800.0):
    free, energy = lattice_pair(T, PHONON)
    assert abs(free - curved_gap(T)) < 2e-4
    slope_value = local_energy(
        lambda s: intrinsic(s, gap=lambda q: lattice_pair(q, PHONON)[0]), T)
    assert abs(slope_value - energy) < 1e-5
# Soft phonons (10 meV): linear gap and energy E0, up to ~1 meV quantum terms.
SOFT_PHONON = 0.010
soft_free, soft_energy = lattice_pair(T_MID, SOFT_PHONON)
assert abs(soft_free - linear_gap(T_MID)) < 2e-3
assert abs(soft_energy - E0) < 2e-3

# At a fixed gap (no screening), doping changes n and p but not sqrt(np),
# up to weak degeneracy.
doped_n, doped_p = densities(T_MID, donors=DONORS)
product_error = np.sqrt(doped_n * doped_p) / ni_mid - 1
assert abs(product_error) < 1e-3
majority_energy, _ = arrhenius_fit(lambda T: densities(T, donors=DONORS)[0])
assert majority_energy < 0

# Sizes of neglected effects on the fitted energy.
nonparabolic_energy, _ = arrhenius_fit(
    lambda T: intrinsic(T, alpha=NONPARABOLICITY))
drift_energy, _ = arrhenius_fit(lambda T: intrinsic(T, drift=MASS_DRIFT))
screened_energy, _ = arrhenius_fit(lambda T: intrinsic(T, gap=screened_gap))
for shifted in (nonparabolic_energy, drift_energy, screened_energy):
    assert abs(shifted - E0) < 0.05
mesh_shift = abs(intrinsic(T_MID, points=400) / ni_mid - 1)
assert mesh_shift < 1e-10

# Extrapolating the hot line of the curved gap down to room temperature.
ni_room = intrinsic(300.0, gap=curved_gap)
ni_room_line = curved_prefactor * 300.0**1.5 * np.exp(-curved_energy / (2 * k * 300.0))

print(f"Boltzmann constant k = {k:.6e} eV/K")
print(f"gap-line intercept E0 = {E0:.2f} eV")
print(f"gap fall a = {1e3 * a:.2f} meV/K")
print(f"masses: electron {MASS_E:.1f}, hole {MASS_H:.1f} (free-electron masses)")
print(f"fit range = {T_FIT[0]:.0f} to {T_FIT[-1]:.0f} K, {len(T_FIT)} points")
print("T (K), 1000/T (1/K), gap (eV), ni (cm^-3), ln(ni/T^1.5)")
for T in (600.0, 800.0, 1000.0):
    ni = intrinsic(T)
    print(f"  {T:.0f}, {1000 / T:.4f}, {linear_gap(T):.3f}, {ni:.4e}, "
          f"{np.log(ni / T**1.5):.4f}")
print("(ordinate: ni in cm^-3, T in K)")
print(f"fitted slope energy, linear gap = {fit_energy:.5f} eV")
print(f"fitted slope energy, gap frozen at 800 K value = {frozen_energy:.5f} eV")
print(f"a/(2k) = {a / (2 * k):.4f}")
print(f"prefactor enhancement from fits = {enhancement:.3f}")
print(f"Nc at 800 K = {nc_mid:.4e} cm^-3")
print(f"Nv at 800 K = {nv_mid:.4e} cm^-3")
print(f"gap from the single density at 800 K = {point_gap:.5f} eV")
print(f"ni at 800 K if E0 is used as the gap = {low_density:.4e} cm^-3")
print(f"3kT at 800 K = {3 * k * T_MID:.4f} eV")
print(f"slope energy at 800 K without T^1.5 division = {undivided:.4f} eV")
print(f"a*T at 800 K (entropy term) = {a * T_MID:.3f} eV")
print(f"soft phonons {1e3 * SOFT_PHONON:.0f} meV, 800 K: pair free energy = {soft_free:.4f} eV")
print(f"soft phonons, 800 K: pair mean energy = {soft_energy:.4f} eV")
print(f"curved gap: phonon energy = {1e3 * PHONON:.0f} meV")
print(f"curved gap: amplitude A = {amplitude:.4f} eV")
print(f"curved gap: true gap at 0 K = {true_zero_gap:.4f} eV")
print(f"curved gap: gap at 300 K = {curved_gap(300.0):.4f} eV")
print(f"curved gap: gap at 800 K = {curved_gap(T_MID):.4f} eV")
print(f"curved gap: tangent intercept at 300 K = {tangent_intercept(300.0):.4f} eV")
print(f"curved gap: tangent intercept at 800 K = {tangent_intercept(T_MID):.4f} eV")
print(f"curved gap: fitted slope energy = {curved_energy:.4f} eV")
print(f"shift of fit by curvature = {1e3 * (curved_energy - E0):.1f} meV")
print(f"non-parabolicity = {NONPARABOLICITY:.1f} 1/eV, shift = "
      f"{1e3 * (nonparabolic_energy - E0):.1f} meV")
print(f"mass drift = {MASS_DRIFT:.1e} 1/K, shift = {1e3 * (drift_energy - E0):.1f} meV")
print(f"donors = {DONORS:.1e} cm^-3, relative permittivity = {PERMITTIVITY:.0f}")
print(f"shift by carrier screening = {1e3 * (screened_energy - E0):.1f} meV")
print(f"largest relative error of Boltzmann statistics = {boltzmann_error:.1e}")
print(f"doped, 800 K: n = {doped_n:.4e} cm^-3, p = {doped_p:.4e} cm^-3")
print(f"doped, 800 K: relative change of sqrt(np) = {product_error:.1e}")
print(f"slope energy if majority n is plotted = {majority_energy:.3f} eV")
print(f"ni at 300 K, curved gap = {ni_room:.3e} cm^-3")
print(f"ni at 300 K, hot line extrapolated = {ni_room_line:.3e} cm^-3")
print(f"ratio direct/extrapolated at 300 K = {ni_room / ni_room_line:.2f}")
print(f"relative shift of ni on doubling the mesh = {mesh_shift:.1e}")
print("all tests passed")
```

Output:

```
Boltzmann constant k = 8.617333e-05 eV/K
gap-line intercept E0 = 3.40 eV
gap fall a = 0.40 meV/K
masses: electron 0.8, hole 1.0 (free-electron masses)
fit range = 600 to 1000 K, 9 points
T (K), 1000/T (1/K), gap (eV), ni (cm^-3), ln(ni/T^1.5)
  600, 1.6667, 3.160, 3.2138e+06, 5.3876
  800, 1.2500, 3.080, 1.8377e+10, 13.6074
  1000, 1.0000, 3.000, 3.5607e+12, 18.5394
(ordinate: ni in cm^-3, T in K)
fitted slope energy, linear gap = 3.40000 eV
fitted slope energy, gap frozen at 800 K value = 3.08000 eV
a/(2k) = 2.3209
prefactor enhancement from fits = 10.185
Nc at 800 K = 7.8192e+19 cm^-3
Nv at 800 K = 1.0928e+20 cm^-3
gap from the single density at 800 K = 3.08000 eV
ni at 800 K if E0 is used as the gap = 1.8043e+09 cm^-3
3kT at 800 K = 0.2068 eV
slope energy at 800 K without T^1.5 division = 3.6068 eV
a*T at 800 K (entropy term) = 0.320 eV
soft phonons 10 meV, 800 K: pair free energy = 3.0794 eV
soft phonons, 800 K: pair mean energy = 3.3989 eV
curved gap: phonon energy = 70 meV
curved gap: amplitude A = 0.1625 eV
curved gap: true gap at 0 K = 3.2375 eV
curved gap: gap at 300 K = 3.2143 eV
curved gap: gap at 800 K = 3.0530 eV
curved gap: tangent intercept at 300 K = 3.2817 eV
curved gap: tangent intercept at 800 K = 3.3468 eV
curved gap: fitted slope energy = 3.3440 eV
shift of fit by curvature = -56.0 meV
non-parabolicity = 0.3 1/eV, shift = 9.6 meV
mass drift = 1.0e-04 1/K, shift = 15.5 meV
donors = 1.0e+16 cm^-3, relative permittivity = 10
shift by carrier screening = -3.6 meV
largest relative error of Boltzmann statistics = 9.9e-09
doped, 800 K: n = 1.0000e+16 cm^-3, p = 3.3769e+04 cm^-3
doped, 800 K: relative change of sqrt(np) = -2.3e-05
slope energy if majority n is plotted = -0.198 eV
ni at 300 K, curved gap = 2.127e-08 cm^-3
ni at 300 K, hot line extrapolated = 1.437e-08 cm^-3
ratio direct/extrapolated at 300 K = 1.48
relative shift of ni on doubling the mesh = 2.2e-16
all tests passed
```
